# Canted, twisted magnetization between two instability thicknesses in a magnetic film: test program

```python
"""Film 0<z<t with perpendicular interface anisotropy Ks at z=0 only.
Energy per area: integral of A*theta'^2 + K*cos(theta)^2, plus Ks*sin(theta(0))^2;
theta is measured from the film normal, K>0 is the bulk easy-plane constant.
Result under test, with lam=sqrt(A/K), kappa=Ks/sqrt(A*K):
  perpendicular state stable for t < lam*arctan(kappa),
  in-plane state stable for t > lam*artanh(kappa) (never if kappa>=1),
  between them a canted twisted state with 2t/lam = F(2*arctan(kappa)|m),
  m = sin(theta(t))^2, F = incomplete elliptic integral of the first kind.
Reduced units: length lam, energy per area sqrt(A*K); tau=t/lam.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import ellipe, ellipj, ellipk, ellipkinc, j1


def lowest_mode(tau, kappa, sign, n=300):
    """Lowest eigenvalue of the second variation; sign=+1 perpendicular, -1 in-plane."""
    h = tau / n
    mass = np.full(n + 1, h)
    mass[[0, -1]] = h / 2
    diag = np.full(n + 1, 2 / h)
    diag[[0, -1]] = 1 / h
    diag = diag - sign * mass
    diag[0] += sign * kappa
    off = -1 / h / np.sqrt(mass[:-1] * mass[1:])
    return eigh_tridiagonal(diag / mass, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


def numerical_limit(kappa, sign):
    upper = 1.57 if sign > 0 else 6.0
    return brentq(lambda tau: lowest_mode(tau, kappa, sign), 0.05, upper, xtol=1e-11)


def relax(tau, kappa, start, n=100):
    """Direct minimization of the discretized energy; returns angles, energy, soft mode."""
    h = tau / n
    mass = np.full(n + 1, h)
    mass[[0, -1]] = h / 2
    stiff = (np.diag(np.r_[1, np.full(n - 1, 2), 1]).astype(float)
             - np.eye(n + 1, k=1) - np.eye(n + 1, k=-1)) / h
    aniso = mass.copy()
    aniso[0] -= kappa

    def energy(a):
        return (np.sum(np.diff(a)**2) / h + np.sum(mass * np.cos(a)**2)
                + kappa * np.sin(a[0])**2)

    def gradient(a):
        return 2 * stiff @ a - aniso * np.sin(2 * a)

    def hessian(a):
        return 2 * stiff - np.diag(2 * aniso * np.cos(2 * a))

    a = minimize(energy, start * np.ones(n + 1), jac=gradient, hess=hessian,
                 method='trust-exact', options={'gtol': 1e-7, 'maxiter': 500}).x
    for _ in range(6):
        a = a - np.linalg.solve(hessian(a), gradient(a))
    soft = eigh(hessian(a) / 2, np.diag(mass), eigvals_only=True,
                subset_by_index=[0, 0])[0]
    assert np.max(np.abs(gradient(a))) < 1e-9 and soft > 0
    return a, energy(a), soft


def canted(tau, kappa, n=100):
    """Closed-form canted state: m and sin(theta)^2 from interface to free face."""
    phi = 2 * np.arctan(kappa)
    m = brentq(lambda x: ellipkinc(phi, x) - 2 * tau, 0, 1 - 1e-12, xtol=1e-14)
    sn, cn, dn, _ = ellipj(tau - np.linspace(0, tau, n + 1), m)
    return m, m * (cn / dn)**2


def face_angles(tau, kappa):
    s2 = canted(tau, kappa)[1]
    return np.degrees(np.arcsin(np.sqrt(s2[[0, -1]])))


# --- stability limits against eigenvalues of the second variation
for kappa in (0.2, 0.5, 0.9):
    assert abs(numerical_limit(kappa, 1) / np.arctan(kappa) - 1) < 1e-4
    assert abs(numerical_limit(kappa, -1) / np.arctanh(kappa) - 1) < 1e-4
assert abs(numerical_limit(1.4, 1) / np.arctan(1.4) - 1) < 1e-4
assert lowest_mode(15.0, 1.4, -1) < -0.1      # in-plane never stable for kappa>1
width = numerical_limit(0.2, -1) - numerical_limit(0.2, 1)
assert abs(width / (2 * 0.2**3 / 3) - 1) < 3e-3

# --- half-argument identity used in the closed form
sn, cn, dn, _ = ellipj(0.6, 0.55)
assert abs(2 * np.arctan(sn * dn / cn) - ellipj(1.2, 0.55)[3]) < 1e-12

# --- canted profiles and absence of bistability against direct minimization
rng = np.random.default_rng(4)
starts = (0.05, np.pi / 2 - 0.05, rng.uniform(0, np.pi / 2, 101))
for tau, kappa in ((0.68, 0.7), (0.82, 0.7), (1.2, 1.4), (2.0, 1.4)):
    expected = canted(tau, kappa)[1]
    for start in starts:
        angles, e_min, _ = relax(tau, kappa, start)
        assert np.max(np.abs(np.sin(angles)**2 - expected)) < 2e-3
        assert e_min < min(tau, kappa)        # below both uniform states
for start in starts:
    below = relax(0.95 * np.arctan(0.7), 0.7, start)[0]
    above = relax(1.05 * np.arctanh(0.7), 0.7, start)[0]
    assert np.max(np.sin(below)**2) < 1e-8
    assert np.max(np.cos(above)**2) < 1e-8

# --- continuous onset and energy gain by the twist
kappa = 0.7
phi = 2 * np.arctan(kappa)
excess = 0.02 * (np.arctanh(kappa) - np.arctan(kappa))
onset = relax(np.arctan(kappa) + excess, kappa, 0.3)[0]
assert abs(np.sin(onset[-1])**2 * (phi - np.sin(phi) * np.cos(phi))
           / (8 * excess) - 1) < 0.05         # next order in m is neglected
gain_small = 0.15 - relax(0.15, 0.15, 0.7)[1]
assert abs(gain_small / (0.15**3 / 12) - 1) < 0.03   # corrections of order kappa^2

# --- worked example, rough room-temperature values of the CoFeB/MgO regime
Ms, A, Ks = 1.2e6, 15e-12, 1.3e-3
layer, disc_diameter, temperature = 0.143e-9, 50e-9, 300.0
K = const.mu_0 * Ms**2 / 2
lam, unit = np.sqrt(A / K), np.sqrt(A * K)
kap = Ks / unit
t_perp, t_par, t_rigid = lam * np.arctan(kap), lam * np.arctanh(kap), Ks / K
nm = 1e9
print(f"Magnetization Ms = {Ms/1e6:.2f} MA/m")
print(f"Exchange stiffness A = {A*1e12:.1f} pJ/m")
print(f"Interface anisotropy Ks = {Ks*1e3:.2f} mJ/m2")
print(f"Easy-plane constant K = {K/1e6:.4f} MJ/m3")
print(f"Exchange length lam = {lam*nm:.3f} nm")
print(f"sqrt(A K) = {unit*1e3:.3f} mJ/m2")
print(f"kappa = {kap:.4f} (no unit)")
print(f"Perpendicular state stable below t_perp = {t_perp*nm:.4f} nm")
print(f"Rigid-film crossing Ks/K = {t_rigid*nm:.4f} nm")
print(f"In-plane state stable above t_par = {t_par*nm:.4f} nm")
print(f"Canted window = {(t_par-t_perp)*nm:.4f} nm")
print(f"Window by small-kappa law = {2*Ks**3/(3*A*K**2)*nm:.4f} nm")
kap10 = kap / np.sqrt(10)
window10 = lam * np.sqrt(10) * (np.arctanh(kap10) - np.arctan(kap10))
print(f"Window if A were ten times larger = {window10*nm:.4f} nm")
for fraction in (0.1, 0.3, 0.5, 0.7, 0.9):
    t = t_perp + fraction * (t_par - t_perp)
    a0, a1 = face_angles(t / lam, kap)
    print(f"t = {t*nm:.4f} nm: interface {a0:.2f} deg, free face {a1:.2f} deg")
for tau, k in ((0.68, 0.7), (0.82, 0.7), (1.2, 1.4), (2.0, 1.4)):
    a0, a1 = face_angles(tau, k)
    print(f"kappa {k}, t/lam {tau}: interface {a0:.2f}, free face {a1:.2f} deg")

# --- energy gain at the rigid-film crossing, where uniform angles are degenerate
tau_mid = t_rigid / lam
angles, e_mid, soft = relax(tau_mid, kap, 0.7)
assert np.max(np.abs(np.sin(angles)**2 - canted(tau_mid, kap)[1])) < 2e-3
gain = (kap - e_mid) * unit
area = np.pi * disc_diameter**2 / 4
a0, a1 = np.degrees(angles[[0, -1]])
print(f"At Ks/K: interface {a0:.2f} deg, free face {a1:.2f} deg")
print(f"Energy gain of canting at Ks/K = {gain*1e6:.2f} uJ/m2")
print(f"Same by thin-film law = {Ks**2*t_rigid/(12*A)*1e6:.2f} uJ/m2")
print(f"Disc diameter = {disc_diameter*nm:.0f} nm, temperature = {temperature:.0f} K")
print(f"Gain times disc area = {gain*area/(const.k*temperature):.2f} kT")
quartic = Ks**2 * t_rigid / (3 * A)
print(f"Equivalent quartic constant C = {quartic*1e6:.1f} uJ/m2")
print(f"C/Ks = {100*quartic/Ks:.2f} percent")


# --- discrete layers: critical Ks from the inverse of the layer coupling matrix
def layer_critical(n, thickness, sign):
    a = thickness / n
    lap = (np.diag(np.r_[1, np.full(n - 2, 2), 1]).astype(float)
           - np.eye(n, k=1) - np.eye(n, k=-1))
    matrix = A / a * lap - sign * K * a * np.eye(n)
    return -sign / np.linalg.inv(matrix)[0, 0]


n_layers = 10
t_layers = n_layers * layer
for sign, name, function in ((1, "perpendicular", np.tan), (-1, "in-plane", np.tanh)):
    continuum = unit * function(t_layers / lam)
    assert abs(layer_critical(800, t_layers, sign) / continuum - 1) < 1e-3
    print(f"Critical Ks, {name}: {n_layers} layers "
          f"{layer_critical(n_layers, t_layers, sign)*1e3:.4f}, "
          f"continuum {continuum*1e3:.4f} mJ/m2")
print(f"Layer spacing = {layer*nm:.3f} nm, {n_layers} layers = {t_layers*nm:.2f} nm")


# --- lateral modulation: demagnetizing factor of a depth-uniform wave m_z
def wave_factor(x):
    return -np.expm1(-x) / x


flat = quad(lambda k: 1 / (k**2 + 0.49), 0, np.inf)[0]
wavy = quad(lambda k: 1 / (k**2 + 0.49), 0, np.inf, weight='cos', wvar=1.0)[0]
assert abs(2 / np.pi * (flat - wavy) - wave_factor(0.7)) < 1e-6


def lateral_gain(tau, weight):
    """Largest gain in units of K, and its wavelength; weight = sin(theta)^2."""
    best = minimize_scalar(lambda x: x**2 - weight * (1 - wave_factor(x * tau)),
                           bounds=(1e-4, 1), method='bounded',
                           options={'xatol': 1e-9})
    return -best.fun, 2 * np.pi * lam / best.x


gain_in, wave_in = lateral_gain(t_par / lam, 1.0)
gain_mid, wave_mid = lateral_gain(tau_mid, np.mean(np.sin(angles)**2))
assert soft > gain_mid
print(f"In-plane state: lateral gain {100*gain_in:.3f} percent of K")
print(f"  wavelength {wave_in*nm:.0f} nm, rough shift of t_par {t_par*gain_in*nm:.4f} nm")
print(f"Canted state at Ks/K: stiffness {100*soft:.3f} percent of K")
print(f"  lateral gain {100*gain_mid:.3f} percent of K, wavelength {wave_mid*nm:.0f} nm")

# --- finite disc: axial demagnetizing factor by Bessel integral and by solenoid flux
ratio = 2 * t_rigid / disc_diameter
x = np.linspace(1e-6, 3000, 600001)
f = 2 * j1(x)**2 * (-np.expm1(-x * ratio)) / (ratio * x**2)
n_axial = np.sum((f[1:] + f[:-1]) / 2) * (x[1] - x[0])
k2 = 1 / (1 + (t_rigid / disc_diameter)**2)
kc2 = 1 - k2
flux = 4 / (3 * np.pi * np.sqrt(kc2)) * (
    kc2 / k2 * (ellipk(k2) - ellipe(k2)) + ellipe(k2) - np.sqrt(k2))
assert abs(n_axial - (1 - flux)) < 1e-4
K_disc = K * (3 * n_axial - 1) / 2
lam_d, kap_d = np.sqrt(A / K_disc), Ks / np.sqrt(A * K_disc)
print(f"Disc axial demagnetizing factor at t = Ks/K = {n_axial:.4f} (no unit)")
print(f"Disc easy-plane constant = {K_disc/1e6:.4f} MJ/m3")
print(f"Disc limits, rough, with this factor held fixed: {lam_d*np.arctan(kap_d)*nm:.3f} "
      f"and {lam_d*np.arctanh(kap_d)*nm:.3f} nm")
print("all tests passed")
```

It prints:

```
Magnetization Ms = 1.20 MA/m
Exchange stiffness A = 15.0 pJ/m
Interface anisotropy Ks = 1.30 mJ/m2
Easy-plane constant K = 0.9048 MJ/m3
Exchange length lam = 4.072 nm
sqrt(A K) = 3.684 mJ/m2
kappa = 0.3529 (no unit)
Perpendicular state stable below t_perp = 1.3813 nm
Rigid-film crossing Ks/K = 1.4368 nm
In-plane state stable above t_par = 1.5013 nm
Canted window = 0.1201 nm
Window by small-kappa law = 0.1193 nm
Window if A were ten times larger = 0.0119 nm
t = 1.3933 nm: interface 19.31 deg, free face 20.40 deg
t = 1.4173 nm: interface 34.54 deg, free face 36.19 deg
t = 1.4413 nm: interface 46.44 deg, free face 48.22 deg
t = 1.4653 nm: interface 58.09 deg, free face 59.72 deg
t = 1.4893 nm: interface 72.41 deg, free face 73.47 deg
kappa 0.7, t/lam 0.68: interface 37.04, free face 43.63 deg
kappa 0.7, t/lam 0.82: interface 69.14, free face 74.37 deg
kappa 1.4, t/lam 1.2: interface 28.18, free face 48.61 deg
kappa 1.4, t/lam 2.0: interface 42.56, free face 76.30 deg
At Ks/K: interface 44.29 deg, free face 46.07 deg
Energy gain of canting at Ks/K = 13.49 uJ/m2
Same by thin-film law = 13.49 uJ/m2
Disc diameter = 50 nm, temperature = 300 K
Gain times disc area = 6.39 kT
Equivalent quartic constant C = 54.0 uJ/m2
C/Ks = 4.15 percent
Critical Ks, perpendicular: 10 layers 1.3414, continuum 1.3498 mJ/m2
Critical Ks, in-plane: 10 layers 1.2503, continuum 1.2431 mJ/m2
Layer spacing = 0.143 nm, 10 layers = 1.43 nm
In-plane state: lateral gain 0.831 percent of K
  wavelength 284 nm, rough shift of t_par 0.0125 nm
Canted state at Ks/K: stiffness 4.147 percent of K
  lateral gain 0.199 percent of K, wavelength 577 nm
Disc axial demagnetizing factor at t = Ks/K = 0.9188 (no unit)
Disc easy-plane constant = 0.7946 MJ/m3
Disc limits, rough, with this factor held fixed: 1.565 and 1.721 nm
all tests passed
```
